# Esaki-Tsu drift in a cosine miniband and its thermal factor: a program that tests the result

```python
"""Drift velocity in a cosine miniband with one relaxation time.

Result under test (hbar = e = 1):
    v = (Delta*d/2) * I1(z)/I0(z) * x/(1+x^2)
Delta = full miniband width, d = period, x = field*d*tau,
z = Delta/(2*kT), tau = relaxation time, I0 and I1 = modified Bessel
functions. The cold limit has I1/I0 = 1. Velocity is along the force.
The program works in eV and angstrom; theta = k*d is the Bloch phase.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ive

HBAR = sc.hbar / sc.e                                   # eV s
KB = sc.k / sc.e                                        # eV/K
KIN = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e20           # eV angstrom^2
V_PER_A_TO_MV_PER_CM = 100.0


def bessel_ratio(z):
    return ive(1, z) / ive(0, z)


def drift_factor(x):
    return x / (1 + x * x)


# Periodic phase grid and fourth-order central difference matrix
N = 240
theta = -np.pi + 2 * np.pi * np.arange(N) / N
step = 2 * np.pi / N
one = np.eye(N)
deriv = (8 * (np.roll(one, 1, axis=1) - np.roll(one, -1, axis=1))
         - (np.roll(one, 2, axis=1) - np.roll(one, -2, axis=1))) / (12 * step)
mirror = one[(-np.arange(N)) % N]


def equilibrium(energy, kt):
    weight = np.exp(-(energy - energy.min()) / kt)
    return weight / weight.sum()


def solve_boltzmann(energy, kt, x, back=0.0):
    """Steady distribution; back = elastic odd-part rate times energy time."""
    matrix = x * deriv + one + 0.5 * back * (one - mirror)
    return np.linalg.solve(matrix, equilibrium(energy, kt))


def numerical_drift(energy, kt, x, back=0.0):
    """Mean dE/dtheta in eV; multiply by d/hbar to obtain velocity."""
    return solve_boltzmann(energy, kt, x, back) @ (deriv @ energy)


def numerical_peak(energy, kt, back=0.0):
    found = minimize_scalar(
        lambda x: -numerical_drift(energy, kt, x, back),
        bounds=(0.2, 6.0), method="bounded", options={"xatol": 1e-6})
    return found.x, -found.fun


# Test 1: cold start, average over the time since the last collision
for x in (0.3, 1.0, 2.5):
    cold = quad(lambda t: np.exp(-t) * np.sin(x * t), 0, 40, limit=300)[0]
    assert abs(cold - drift_factor(x)) < 1e-8

# Test 2: finite-difference Boltzmann solution, and power balance
unit_band = 1 - np.cos(theta)                           # Delta/2 = 1
worst_error = 0.0
for z in (0.2, 1.5, 8.0):
    for x in (0.2, 1.0, 3.0):
        f = solve_boltzmann(unit_band, 1 / z, x)
        v = f @ (deriv @ unit_band)
        expected = bessel_ratio(z) * drift_factor(x)
        worst_error = max(worst_error, abs(v / expected - 1))
        gain = (f - equilibrium(unit_band, 1 / z)) @ unit_band
        assert abs(x * v - gain) < 1e-5
assert worst_error < 1e-4

# Test 3: random free flights restarted from thermal equilibrium
rng = np.random.default_rng(7)
flights, z_mc, x_mc = 400000, 1.5, 1.3
start = rng.choice(theta, size=flights, p=equilibrium(unit_band, 1 / z_mc))
duration = rng.exponential(size=flights)
path = (np.cos(start) - np.cos(start + x_mc * duration)) / x_mc
mc_mean = path.mean()
mc_error = path.std() / np.sqrt(flights)
mc_expected = bessel_ratio(z_mc) * drift_factor(x_mc)
assert abs(mc_mean - mc_expected) < 5 * mc_error

# Test 4: cold and hot limits, and mobility from velocity fluctuations
f_cold = equilibrium(unit_band, 1 / 50.0)
f_hot = equilibrium(unit_band, 1 / 0.05)
assert abs(f_cold @ np.cos(theta) - (1 - 1 / 100.0)) < 1e-4
assert abs(f_hot @ np.cos(theta) / 0.025 - 1) < 1e-3
for z in (0.2, 1.5, 8.0):
    variance = equilibrium(unit_band, 1 / z) @ np.sin(theta)**2
    assert abs(z * variance - bessel_ratio(z)) < 1e-10

# Test 5: peak position and steepest negative slope from numerical solutions
x_peak, v_peak = numerical_peak(unit_band, 1 / 1.5)
assert abs(x_peak - 1) < 1e-3
assert abs(v_peak / bessel_ratio(1.5) - 0.5) < 1e-4
xs = np.arange(0.05, 4.0, 0.05)
curve = np.array([numerical_drift(unit_band, 1 / 1.5, x) for x in xs])
low_slope = numerical_drift(unit_band, 1 / 1.5, 1e-3) / 1e-3
slopes = np.gradient(curve, xs) / low_slope
steepest = slopes[1:-1].min()
x_steep = xs[1:-1][slopes[1:-1].argmin()]
assert abs(steepest + 1 / 8) < 1e-3
assert abs(x_steep - np.sqrt(3)) < 0.1                  # grid spacing 0.05

# Example: rough nonpolar GaN/AlGaN regime
well, barrier, height, mass = 20.0, 15.0, 0.3, 0.2
tau, temperature, density = 1e-13, 300.0, 1e17          # s, K, cm^-3
permittivity, heat_capacity, breakdown = 9.0, 3.0, 3.0  # 1, J/cm3K, MV/cm
period = well + barrier
kt = KB * temperature

# Plane-wave Hamiltonian of the periodic square barriers
order = np.arange(-10, 11)
difference = order[:, None] - order[None, :]
potential = (height * np.eye(len(order))
             - height * well / period * np.sinc(difference * well / period))


def hamiltonian(phases):
    phases = np.atleast_1d(phases)
    kinetic = KIN / mass * (
        (phases[:, None] + 2 * np.pi * order) / period)**2
    return potential + kinetic[:, :, None] * np.eye(len(order))


bands = np.linalg.eigvalsh(hamiltonian(theta))
band1, band2 = bands[:, 0], bands[:, 1]
width = band1.max() - band1.min()
gap = band2.min() - band1.max()

# Test 6: bands against matching of wave functions at the interfaces
q = np.sqrt(band1 * mass / KIN)
kappa = np.sqrt((height - band1) * mass / KIN)
matching = (np.cos(q * well) * np.cosh(kappa * barrier)
            + (kappa**2 - q**2) / (2 * q * kappa)
            * np.sin(q * well) * np.sinh(kappa * barrier))
assert np.max(np.abs(matching - np.cos(theta))) < 2e-3  # finite wave basis

# Main results
z = width / (2 * kt)
ratio = bessel_ratio(z)
v0 = width * period / (2 * HBAR) * 1e-8                 # cm/s
peak_velocity = 0.5 * v0 * ratio
field = HBAR / (tau * period)                           # V/angstrom
field_mv = field * V_PER_A_TO_MV_PER_CM
mobility = v0 * ratio / (field_mv * 1e6)                # cm^2/Vs
velocity_au = peak_velocity * 1e-2 / sc.physical_constants[
    "atomic unit of velocity"][0]
field_au = field * 1e10 / sc.physical_constants[
    "atomic unit of electric field"][0]
hot_temperature = 450.0
hot_ratio = bessel_ratio(width / (2 * KB * hot_temperature))

# Actual miniband shape
shape_x, shape_v = numerical_peak(band1, kt)
shape_velocity = shape_v * period / HBAR * 1e-8
second_harmonic = abs(np.mean(band1 * np.cos(2 * theta))
                      / np.mean(band1 * np.cos(theta)))

# Fermi occupation including parabolic transverse motion and spin
cosine_band = width / 2 * unit_band
transverse_dos = mass / (2 * np.pi * KIN)               # 1/(eV angstrom^2)


def fermi_factor(n_cm3):
    sheet = n_cm3 * 1e-24 * period

    def filling(mu):
        return np.logaddexp(0, (mu - cosine_band) / kt)

    mu = brentq(lambda m: np.log(
        transverse_dos * kt * filling(m).mean() / sheet), -1.0, 2.0)
    weight = filling(mu)
    return weight @ np.cos(theta) / weight.sum()


# Test 7: dilute Fermi gas in three dimensions gives the Bessel ratio
assert abs(fermi_factor(1e12) / ratio - 1) < 1e-5
fermi_example = fermi_factor(density)
fermi_dense = fermi_factor(10 * density)
second_filling = (np.exp(-(band2 - band1.min()) / kt).sum()
                  / np.exp(-(band1 - band1.min()) / kt).sum())

# Test 8: slower energy relaxation, with momentum time held fixed
time_ratio = 4.0
split_x, split_v = numerical_peak(cosine_band, kt, back=time_ratio - 1)
split_velocity_ratio = split_v / (0.5 * width / 2 * ratio)
split_field_ratio = split_x / time_ratio
assert abs(split_velocity_ratio - 1 / np.sqrt(time_ratio)) < 1e-3
assert abs(split_field_ratio - 1 / np.sqrt(time_ratio)) < 1e-3


def interband_loss(force, steps=3000):
    """Population outside the first miniband after one Bloch period."""
    phases = (np.arange(steps) + 0.5) * 2 * np.pi / steps
    levels, vectors = np.linalg.eigh(hamiltonian(phases))
    interval = 2 * np.pi / steps / (force * period)      # hbar/eV
    state = np.linalg.eigh(hamiltonian(0.0))[1][0, :, 0].astype(complex)
    for energy, basis in zip(levels, vectors):
        state = basis @ (np.exp(-1j * energy * interval) * (basis.T @ state))
    final = np.linalg.eigh(hamiltonian(2 * np.pi))[1][0, :, 0]
    return 1 - abs(final @ state)**2


loss_1, loss_10, loss_30 = [interband_loss(s * field) for s in (1, 10, 30)]
assert abs(interband_loss(30 * field, 1500) - loss_30) < 0.01
assert loss_1 < 0.01

# Charge-domain growth at the steepest negative slope, and Joule heating
negative_mobility = abs(steepest) * mobility
growth_time = (permittivity * sc.epsilon_0
               / (sc.e * density * 1e6 * negative_mobility * 1e-4))
growth_length = (v0 * ratio * drift_factor(np.sqrt(3))
                 * growth_time * 1e8)
power = sc.e * density * peak_velocity * field_mv * 1e6
heating_rate = power / heat_capacity * 1e-9


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


show("Worst relative error, Boltzmann test", worst_error)
show("Random-flight mean velocity / v0", mc_mean)
show("Random-flight standard error / v0", mc_error)
show("Formula for random-flight case / v0", mc_expected)
show("Well width (rough input)", well, "angstrom")
show("Barrier width (rough input)", barrier, "angstrom")
show("Barrier height (rough input)", height, "eV")
show("Effective mass (rough input)", mass, "electron masses")
show("Relaxation time (rough input)", tau * 1e12, "ps")
show("Temperature", temperature, "K")
show("Electron density", density, "cm^-3")
show("Superlattice period", period, "angstrom")
show("Miniband width", width, "eV")
show("Gap to second miniband", gap, "eV")
show("Thermal energy", kt, "eV")
show("Bessel argument z", z)
show("Thermal factor I1/I0", ratio)
show("Velocity scale v0", v0, "cm/s")
show("Cold peak velocity", v0 / 2, "cm/s")
show("Thermal peak velocity", peak_velocity, "cm/s")
show("Thermal peak velocity", velocity_au, "atomic units")
show("Peak field", field_mv, "MV/cm")
show("Peak field", field_au, "atomic units")
show("Low-field mobility, cosine band", mobility, "cm2/Vs")
show("Collision broadening hbar/tau", HBAR / tau, "eV")
show("Higher operating temperature", hot_temperature, "K")
show("Thermal factor at higher temperature", hot_ratio)
show("Peak velocity there, same tau", v0 * hot_ratio / 2, "cm/s")
show("Second/first band harmonic", second_harmonic)
show("Peak velocity, actual band shape", shape_velocity, "cm/s")
show("Peak field ratio, actual/cosine band", shape_x)
show("Fermi factor at example density", fermi_example)
show("Fermi factor at tenfold density", fermi_dense)
show("Second/first miniband thermal filling", second_filling)
show("Energy/momentum time ratio tested", time_ratio)
show("Resulting peak velocity ratio", split_velocity_ratio)
show("Resulting peak field ratio", split_field_ratio)
show("Interband loss at peak field, mostly from abrupt switching", loss_1)
show("Interband loss, 10 times peak field", loss_10)
show("Interband loss, 30 times peak field", loss_30)
show("Steepest slope / low-field mobility", steepest)
show("Relative permittivity (rough input)", permittivity)
show("Domain growth time, cosine band and local drift", growth_time * 1e12, "ps")
show("Drift distance in growth time", growth_length, "angstrom")
show("Joule power density at peak", power, "W/cm3")
show("Heat capacity (rough input)", heat_capacity, "J/(cm3 K)")
show("Adiabatic heating rate", heating_rate, "K/ns")
show("Breakdown field (rough input)", breakdown, "MV/cm")
show("Peak field / breakdown field", field_mv / breakdown)
print("PASS")
```

Printed output:

```
Worst relative error, Boltzmann test: 3.011e-08
Random-flight mean velocity / v0: 0.2886
Random-flight standard error / v0: 0.0008836
Formula for random-flight case / v0: 0.2881
Well width (rough input): 20 angstrom
Barrier width (rough input): 15 angstrom
Barrier height (rough input): 0.3 eV
Effective mass (rough input): 0.2 electron masses
Relaxation time (rough input): 0.1 ps
Temperature: 300 K
Electron density: 1e+17 cm^-3
Superlattice period: 35 angstrom
Miniband width: 0.08265 eV
Gap to second miniband: 0.1786 eV
Thermal energy: 0.02585 eV
Bessel argument z: 1.599
Thermal factor I1/I0: 0.6196
Velocity scale v0: 2.197e+07 cm/s
Cold peak velocity: 1.099e+07 cm/s
Thermal peak velocity: 6.807e+06 cm/s
Thermal peak velocity: 0.03112 atomic units
Peak field: 0.01881 MV/cm
Peak field: 3.657e-06 atomic units
Low-field mobility, cosine band: 724 cm2/Vs
Collision broadening hbar/tau: 0.006582 eV
Higher operating temperature: 450 K
Thermal factor at higher temperature: 0.4692
Peak velocity there, same tau: 5.155e+06 cm/s
Second/first band harmonic: 0.1266
Peak velocity, actual band shape: 5.819e+06 cm/s
Peak field ratio, actual/cosine band: 1.028
Fermi factor at example density: 0.6165
Fermi factor at tenfold density: 0.5892
Second/first miniband thermal filling: 1.811e-05
Energy/momentum time ratio tested: 4
Resulting peak velocity ratio: 0.5
Resulting peak field ratio: 0.5
Interband loss at peak field, mostly from abrupt switching: 6.847e-07
Interband loss, 10 times peak field: 0.01807
Interband loss, 30 times peak field: 0.2686
Steepest slope / low-field mobility: -0.1249
Relative permittivity (rough input): 9
Domain growth time, cosine band and local drift: 0.5501 ps
Drift distance in growth time: 324.3 angstrom
Joule power density at peak: 2.051e+09 W/cm3
Heat capacity (rough input): 3 J/(cm3 K)
Adiabatic heating rate: 0.6837 K/ns
Breakdown field (rough input): 3 MV/cm
Peak field / breakdown field: 0.006269
PASS
```
